# Why perpendicular ferromagnetic resonance can still show inhomogeneous broadening: verification in Python

```python
"""
Result under test: in a film magnetized along its normal no spin wave is
degenerate with the uniform mode, so two-magnon decay is absent, yet a slow
lateral variation h(x) of the perpendicular anisotropy field broadens the
resonance. Fast variation is largely averaged out by exchange and dipolar coupling.

Symbols (all fields in tesla):
  omega_field = angular frequency / gyromagnetic ratio
  b_perp      = anisotropy field minus mu0*Ms (net perpendicular field)
  stiffness   = 2*A/Ms, exchange field per squared wave number (T m^2)
  sigma       = standard deviation of h(x);  xi = its correlation length
  widths      = full widths at half maximum in swept field, fixed frequency
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, curve_fit
from scipy.special import voigt_profile
from scipy.stats import norm

# ---------- parameters: rough values for a CoFeB/MgO free layer ----------
ms = 1.2e6            # A/m
thickness = 1.2e-9    # m
k_interface = 1.3e-3  # J/m^2
rel_spread = 0.003    # relative standard deviation of k_interface
exchange = 15e-12     # J/m
alpha = 0.005
g_factor = 2.1
frequency = 20e9      # Hz
mu_b = const.physical_constants["Bohr magneton"][0]
gamma = g_factor * mu_b / const.hbar
mu0_ms = const.mu_0 * ms
b_aniso = 2 * k_interface / (ms * thickness)
b_perp = b_aniso - mu0_ms
stiffness = 2 * exchange / ms
sigma = rel_spread * b_aniso
omega_field = 2 * np.pi * frequency / gamma
b_normal = omega_field - b_perp
gilbert = 2 * alpha * omega_field
mT = 1e3


def dipole_factor(k):
    x = np.asarray(k, float) * thickness
    safe = np.where(x > 0, x, 1.0)
    return np.where(x > 0, 1 + np.expm1(-safe) / safe, 0.0)


def fwhm(field, signal):
    fine = np.linspace(field[0], field[-1], 40001)
    values = CubicSpline(field, signal)(fine)
    above = fine[values >= values.max() / 2]
    assert above[0] > field[0] and above[-1] < field[-1]
    return above[-1] - above[0]


def wave_grid(n, box):
    k = 2 * np.pi * np.fft.fftfreq(n, d=box / n)
    return np.meshgrid(k, k, indexing="ij")


def real_space(kernel_k):
    """Matrix on the pixels of an operator diagonal in wave vector."""
    n = kernel_k.shape[0]
    kernel = np.fft.ifft2(kernel_k)
    ix, iy = [a.ravel() for a in np.indices((n, n))]
    return kernel[(ix[:, None] - ix) % n, (iy[:, None] - iy) % n]


def anisotropy_map(n, box_in_xi, seed):
    """Correlated random map whose pixel values are Gaussian quantiles."""
    noise = np.random.default_rng(seed).normal(size=(n, n))
    kx, ky = wave_grid(n, box_in_xi)     # wave numbers times xi
    smooth = np.fft.ifft2(np.fft.fft2(noise)
                          * np.exp(-(kx**2 + ky**2) / 4)).real.ravel()
    rank = np.argsort(np.argsort(smooth))
    values = norm.ppf((rank + 0.5) / n**2)
    return sigma * values / values.std()


def normal_modes(h, box):
    """Mode offsets and uniform-mode weights, circular precession."""
    n = int(round(np.sqrt(h.size)))
    kx, ky = wave_grid(n, box)
    k = np.hypot(kx, ky)
    coupling = stiffness * k**2 + mu0_ms * dipole_factor(k) / 2
    offsets, vectors = np.linalg.eigh(real_space(coupling).real + np.diag(h))
    return offsets, vectors.sum(axis=0)**2 / h.size


def normal_line(field, offsets, weights):
    detuning = field[:, None] - b_normal + offsets
    half = alpha * omega_field
    return (weights * half / (detuning**2 + half**2)).sum(axis=1)


def voigt_width(sig, half):
    top = voigt_profile(0, sig, half)
    return 2 * brentq(lambda x: voigt_profile(x, sig, half) - top / 2,
                      0, 5 * (sig + half))


# ---------- spin-wave bands: where are degenerate states? ----------
k_axis = np.geomspace(1e4, 1e9, 3000)
p = omega_field + stiffness * k_axis**2
band_normal = np.sqrt(p * (p + mu0_ms * dipole_factor(k_axis)))
assert np.all(np.diff(band_normal) > 0) and band_normal[0] > omega_field

b_inplane = b_perp / 2 + np.sqrt(b_perp**2 / 4 + omega_field**2)


def band_inplane(k, sin2):
    dip = mu0_ms * dipole_factor(k)
    ex = stiffness * k**2
    return np.sqrt((b_inplane + ex + dip * sin2)
                   * (b_inplane - b_perp + ex - dip))


shell = []
for sin2 in (0.0, 1.0):
    root = brentq(lambda k: band_inplane(k, sin2) - omega_field, 1e6, 1e9)
    estimate = (mu0_ms * thickness / 2
                * (b_inplane - sin2 * (b_inplane - b_perp))
                / (stiffness * (2 * b_inplane - b_perp)))
    assert abs(root / estimate - 1) < 0.06   # estimate is leading order in k
    shell.append(root)
well = omega_field - band_inplane(np.linspace(1e5, shell[0], 2000), 0.0).min()
assert well > 0

# ---------- one map, stretched laterally ----------
# the periodic cell is only 14 xi wide and omits longer waves; much larger
# cells give about 7.0 mT at xi = 20 nm and 9.2 mT at xi = 60 nm
field = b_normal + np.linspace(-0.045, 0.045, 1801)
n_map, box_in_xi = 28, 14
h_map = anisotropy_map(n_map, box_in_xi, 1)
xi_list = np.array([20e-9, 60e-9, 200e-9, 600e-9, 2e-6, 20e-6])
widths, couplings, moments = [], [], []
for xi in xi_list:
    offsets, weights = normal_modes(h_map, box_in_xi * xi)
    line = normal_line(field, offsets, weights)
    widths.append(fwhm(field, line))
    couplings.append(stiffness / xi**2 + mu0_ms * dipole_factor(1 / xi) / 2)
    mean = (weights * offsets).sum()
    moments.append(np.sqrt((weights * (offsets - mean)**2).sum()))
assert np.allclose(moments, h_map.std(), rtol=1e-5)
voigt_now = voigt_width(sigma, alpha * omega_field)
assert abs(widths[0] / gilbert - 1) < 0.03       # averaged out
assert abs(widths[-1] / voigt_now - 1) < 0.03    # local resonances
assert widths[-1] > 1.5 * gilbert

# the last line (longest xi) is fitted with a Voigt shape to recover alpha
fit, _ = curve_fit(lambda x, a, c, s, w: a * voigt_profile(x - c, abs(s), abs(w)),
                   (field - b_normal) * mT, line / line.max(),
                   p0=[15.0, 0.0, 4.0, 5.0])
alpha_voigt = abs(fit[3]) / mT / omega_field
assert abs(alpha_voigt / alpha - 1) < 0.05

# a box 22 xi wide also stays close to the Gilbert width at xi = 20 nm;
# the longer waves of a much larger film add about 0.2 mT
big = normal_modes(anisotropy_map(36, 22, 2), 22 * xi_list[0])
width_big = fwhm(field, normal_line(field, *big))
assert abs(width_big / gilbert - 1) < 0.03

# ---------- full elliptical equation of motion, normal magnetization ----------
n_full, xi_full = 15, 100e-9
h_full = anisotropy_map(n_full, 8, 3)
kx, ky = wave_grid(n_full, 8 * xi_full)
k2 = kx**2 + ky**2
dip = mu0_ms * dipole_factor(np.sqrt(k2)) / np.where(k2 > 0, k2, 1)
size = n_full**2
xx = real_space(stiffness * k2 + dip * kx**2) + np.diag(h_full)
yy = real_space(stiffness * k2 + dip * ky**2) + np.diag(h_full)
xy = real_space(dip * kx * ky)
eye = np.eye(size)
static = np.block([[xx, xy + 1j * omega_field * eye],
                   [xy - 1j * omega_field * eye, yy]])
drive = np.concatenate([np.ones(size), np.zeros(size)])
coarse = b_normal + np.linspace(-0.030, 0.030, 49)
full_line = []
for b in coarse:
    diagonal = (b + b_perp + 1j * alpha * omega_field) * np.eye(2 * size)
    full_line.append(-np.linalg.solve(static + diagonal, drive)[:size].mean().imag)
full_line = np.array(full_line)
circ_line = normal_line(coarse, *normal_modes(h_full, 8 * xi_full))
width_full, width_circ = fwhm(coarse, full_line), fwhm(coarse, circ_line)
shape_error = np.abs(full_line / full_line.max()
                     - circ_line / circ_line.max()).max()
assert abs(width_full / width_circ - 1) < 0.02 and shape_error < 0.03


# ---------- same short-range maps, film magnetized in the plane ----------
# the 480 nm maps used here exaggerate the contrast: boxes 6 um wide give
# excesses near 1.0 mT (normal), 2.4 mT (in plane) and 1.0 mT (in plane,
# k-dependent dipolar term off)
def inplane_width(h, box, dipole_on):
    n = int(round(np.sqrt(h.size)))
    qx, qy = wave_grid(n, box)           # static field along x
    q2 = qx**2 + qy**2
    dipole = dipole_on * mu0_ms * dipole_factor(np.sqrt(q2))
    sin2 = qy**2 / np.where(q2 > 0, q2, 1)
    loss = 1j * alpha * omega_field
    fields = b_inplane + np.linspace(-0.0225, 0.0225, 37)
    signal = []
    for b in fields:
        in_plane = b + stiffness * q2 + dipole * sin2 + loss
        matrix = real_space(stiffness * q2 - dipole - omega_field**2 / in_plane)
        matrix = matrix + np.diag(b - b_perp - h + loss)
        source = np.full(h.size, 1j * omega_field / in_plane[0, 0])
        m_out = np.linalg.solve(matrix, source).mean()
        signal.append(-((1 - 1j * omega_field * m_out) / in_plane[0, 0]).imag)
    return fwhm(fields, np.array(signal))


xi_short, n_short, box_short = 40e-9, 21, 12 * 40e-9
clean_inplane = inplane_width(np.zeros(9), box_short, 1.0)
assert abs(clean_inplane / gilbert - 1) < 0.02
rows = []
for seed in (11, 12):
    h = anisotropy_map(n_short, 12, seed)
    rows.append([inplane_width(h, box_short, 1.0),
                 inplane_width(h, box_short, 0.0),
                 fwhm(field, normal_line(field, *normal_modes(h, box_short)))])
w_in, w_control, w_normal = np.mean(rows, axis=0)
excess_in, excess_control = w_in - clean_inplane, w_control - clean_inplane
excess_normal = w_normal - gilbert
assert excess_in > 3 * abs(excess_normal)
assert excess_control < 0.7 * excess_in

# ---------- straight-line fit of width against frequency ----------
f_axis = np.arange(15, 46, 5) * 1e9
omega_axis = 2 * np.pi * f_axis / gamma
voigt_axis = np.array([voigt_width(sigma, alpha * w) for w in omega_axis])
slope, intercept = np.polyfit(omega_axis, voigt_axis, 1)
alpha_line = slope / 2
assert alpha_line < 0.9 * alpha
# Lorentzian spread, by contrast: widths add (checked by direct convolution)
u = np.arange(-4000, 4000, 0.05)
spread_lorentz = 3.0 / (u**2 + 9.0)
conv = [(spread_lorentz / ((x - u)**2 + 4.0)).sum() for x in (0.0, 5.0)]
assert abs(conv[1] / conv[0] - 0.5) < 1e-3


# ---------- sizes of neglected effects ----------
def tilted_resonance(tilt, net):
    def mismatch(b):
        angle = brentq(lambda t: b * np.sin(t - tilt)
                       + net * np.sin(t) * np.cos(t), -0.1, tilt + 0.1)
        along = b * np.cos(angle - tilt)
        return np.sqrt((along + net * np.cos(angle)**2)
                       * (along + net * np.cos(2 * angle))) - omega_field
    return brentq(mismatch, 0.5 * b_normal, 1.5 * b_normal)


one_degree = np.radians(1.0)
tilt_shift = tilted_resonance(one_degree, b_perp) - b_normal
step = 1e-3
tilt_slope = -(tilted_resonance(one_degree, b_perp + step)
               - tilted_resonance(one_degree, b_perp - step)) / (2 * step)
assert abs(tilt_slope - 1) < 0.02
ms_spread = rel_spread * (b_aniso + mu0_ms)
thickness_mode = stiffness * (np.pi / thickness)**2
thermal = const.k * 300
moment = g_factor * mu_b
magnons = (-thermal / (4 * np.pi * moment * stiffness)
           * np.log(-np.expm1(-moment * omega_field / thermal)))
depletion = magnons * moment / (ms * thickness)

# ---------- output ----------
print(f"Ms = {ms/1e6:.2f} MA/m, thickness = {thickness*1e9:.2f} nm, g = {g_factor}")
print(f"interface anisotropy = {k_interface*1e3:.2f} mJ/m^2, spread = {rel_spread*100:.2f} %")
print(f"exchange constant = {exchange*1e12:.1f} pJ/m, alpha = {alpha}")
print(f"gamma/(2 pi) = {gamma/2/np.pi/1e9:.3f} GHz/T, frequency = {frequency/1e9:.1f} GHz")
print(f"mu0 Ms = {mu0_ms:.4f} T, anisotropy field = {b_aniso:.4f} T")
print(f"net perpendicular field b_perp = {b_perp:.4f} T")
print(f"exchange stiffness 2A/Ms = {stiffness*1e18:.2f} T nm^2")
print(f"omega/gamma = {omega_field:.4f} T")
print(f"resonance field: normal {b_normal:.4f} T, in plane {b_inplane:.4f} T")
print(f"sigma of anisotropy field = {sigma*mT:.3f} mT")
print(f"Gaussian width of that spread = {2*np.sqrt(2*np.log(2))*sigma*mT:.2f} mT")
print(f"Gilbert width = {gilbert*mT:.3f} mT")
print(f"Voigt width (local picture) = {voigt_now*mT:.3f} mT")
print("degenerate wave number, normal magnetization: none on the scanned band")
print(f"degenerate k in plane, k along M = {shell[0]/1e6:.2f} rad/um")
print(f"degenerate k in plane, k across M = {shell[1]/1e6:.2f} rad/um")
print(f"depth of in-plane band minimum = {well*mT:.3f} mT")
print("xi (nm) | coupling at 1/xi (mT) | width (mT) | weighted rms of mode offsets (mT)")
for xi, c, w, m in zip(xi_list, couplings, widths, moments):
    print(f"{xi*1e9:8.0f} | {c*mT:9.3f} | {w*mT:7.3f} | {m*mT:6.3f}")
print(f"larger box, xi = 20 nm: width = {width_big*mT:.3f} mT")
print(f"xi = 100 nm map: full equation {width_full*mT:.3f} mT, circular {width_circ*mT:.3f} mT")
print(f"largest line-shape difference there = {shape_error:.5f} of the peak")
print(f"xi = {xi_short*1e9:.0f} nm maps, mean of {len(rows)}, not converged in map size; excess over the Gilbert width:")
print(f"  normal magnetization = {excess_normal*mT:.3f} mT")
print(f"  in-plane magnetization = {excess_in*mT:.3f} mT")
print(f"  in plane, k-dependent dipolar term off = {excess_control*mT:.3f} mT")
print("frequency (GHz) | Gilbert width (mT) | Voigt width (mT)")
for f, w, v in zip(f_axis, omega_axis, voigt_axis):
    print(f"{f/1e9:6.0f} | {2*alpha*w*mT:7.3f} | {v*mT:7.3f}")
print(f"straight-line fit: alpha = {alpha_line:.5f}, intercept = {intercept*mT:.3f} mT")
print(f"Voigt shape fit at 20 GHz, xi = 20 um: alpha = {alpha_voigt:.5f}")
print(f"1 degree field tilt: resonance shift = {tilt_shift*mT:.4f} mT")
print(f"1 degree field tilt: spread factor = {tilt_slope:.5f}")
print(f"same relative spread in Ms instead: sigma = {ms_spread*mT:.3f} mT")
print(f"first thickness mode lies higher by {thickness_mode:.1f} T")
print(f"thermal magnon depletion of Ms at 300 K = {depletion*100:.2f} %")
print("every check passed")
```

Printed output:

```
Ms = 1.20 MA/m, thickness = 1.20 nm, g = 2.1
interface anisotropy = 1.30 mJ/m^2, spread = 0.30 %
exchange constant = 15.0 pJ/m, alpha = 0.005
gamma/(2 pi) = 29.392 GHz/T, frequency = 20.0 GHz
mu0 Ms = 1.5080 T, anisotropy field = 1.8056 T
net perpendicular field b_perp = 0.2976 T
exchange stiffness 2A/Ms = 25.00 T nm^2
omega/gamma = 0.6805 T
resonance field: normal 0.3829 T, in plane 0.8453 T
sigma of anisotropy field = 5.417 mT
Gaussian width of that spread = 12.76 mT
Gilbert width = 6.805 mT
Voigt width (local picture) = 16.777 mT
degenerate wave number, normal magnetization: none on the scanned band
degenerate k in plane, k along M = 21.89 rad/um
degenerate k in plane, k across M = 7.88 rad/um
depth of in-plane band minimum = 3.081 mT
xi (nm) | coupling at 1/xi (mT) | width (mT) | weighted rms of mode offsets (mT)
      20 |    84.674 |   6.804 |  5.417
      60 |    14.434 |   7.925 |  5.417
     200 |     2.882 |  15.977 |  5.417
     600 |     0.823 |  16.936 |  5.417
    2000 |     0.232 |  16.844 |  5.417
   20000 |     0.023 |  16.792 |  5.417
larger box, xi = 20 nm: width = 6.808 mT
xi = 100 nm map: full equation 10.720 mT, circular 10.704 mT
largest line-shape difference there = 0.00126 of the peak
xi = 40 nm maps, mean of 2, not converged in map size; excess over the Gilbert width:
  normal magnetization = 0.065 mT
  in-plane magnetization = 3.275 mT
  in plane, k-dependent dipolar term off = 0.330 mT
frequency (GHz) | Gilbert width (mT) | Voigt width (mT)
    15 |   5.103 |  15.699
    20 |   6.805 |  16.777
    25 |   8.506 |  17.900
    30 |  10.207 |  19.066
    35 |  11.908 |  20.273
    40 |  13.609 |  21.517
    45 |  15.310 |  22.797
straight-line fit: alpha = 0.00348, intercept = 12.045 mT
Voigt shape fit at 20 GHz, xi = 20 um: alpha = 0.00499
1 degree field tilt: resonance shift = 0.0542 mT
1 degree field tilt: spread factor = 1.00003
same relative spread in Ms instead: sigma = 9.941 mT
first thickness mode lies higher by 171.3 T
thermal magnon depletion of Ms at 300 K = 5.26 %
every check passed
```
